# Splitting of the Top Zincblende Valence Bands under (001) Biaxial Strain

## The form of the answer

At the zone centre, the top of the valence band of a zincblende crystal is built from three p-like orbitals \(X,Y,Z\), each with two spin states. Biaxial strain in the (001) plane keeps \(X\) and \(Y\) equivalent but makes \(Z\) different. Apart from a common shift, strain therefore enters through one energy,

\[
x=E_{XY}-E_Z ,
\]

the splitting of the orbitals before spin-orbit coupling is added. The other energy is the spin-orbit splitting \(\Delta\) of the unstrained crystal (also written \(\Delta_{so}\)). A gap between bands must then have the form \(\Delta\,g(x/\Delta)\).

Time reversal pairs the six states into three doublets. If \(x\) is large and positive, \(X\) and \(Y\) lie far above \(Z\) and supply the top two doublets. Strain moves these two together, so their gap can depend only on \(\Delta\) and must tend to a number times \(\Delta\). If \(x\) is large and negative, \(Z\) supplies the top doublet and \(X,Y\) the next, so the gap must follow \(|x|\). It remains to find the number, to connect the sign of \(x\) with compression and tension, and to treat finite strain.

## Assumptions and theorem

**A1.** The six p-like states are treated alone. Before spin-orbit coupling is added, their energies are linear in strain. The splitting \(\Delta>0\) does not depend on strain.

**A2.** The film has in-plane strain \(e_{xx}=e_{yy}=e\), no shear strain and a free surface. Compression means \(e<0\).

**A3.** The tetragonal deformation potential \(b\), defined in Lemma 1, is negative. The elastic constants satisfy \(C_{11}>0\) and \(C_{11}+2C_{12}>0\).

**Theorem.** Let

\[
R=\sqrt{x^2-\tfrac23x\Delta+\Delta^2},\qquad
D(x)=\tfrac12\,(x+\Delta-R).
\]

Under A1–A3 the gap between the top two doublets is \(|D(x)|\), with \(x>0\) in compression and \(x<0\) in tension.

1. In compression the gap rises steadily with \(x\), stays below \(2\Delta/3\), and tends to \(2\Delta/3\) as \(x\to\infty\).
2. In tension the gap rises steadily with \(|x|\), is at least \(2|x|/3\), and approaches \(|x|-\Delta/3\). It has no upper bound.

"Very large compression" thus means \(x\gg\Delta\). The infinite limit belongs to the linear model; a real film relaxes or breaks first.

## Lemma 1: from strain to orbital splitting

**Statement.** \(x=3be\,(1+2C_{12}/C_{11})\).

**Proof.** No force acts on the free surface, so the normal stress vanishes:

\[
C_{11}e_{zz}+2C_{12}e=0
\quad\Longrightarrow\quad
e_{zz}=-\frac{2C_{12}}{C_{11}}\,e .
\]

Cubic symmetry allows two constants in the linear shift of a p orbital: \(l\) for strain along its axis and \(m\) for strain across it. Terms that mix different orbitals need shear strain and are absent. Hence

\[
E_X=E_Y=le+m(e+e_{zz}),\qquad E_Z=le_{zz}+2me .
\]

Subtraction gives \(x=(l-m)(e-e_{zz})\). With \(b=(l-m)/3\),

\[
x=3b(e-e_{zz})=3be\left(1+\frac{2C_{12}}{C_{11}}\right).
\]

The bracket equals \((C_{11}+2C_{12})/C_{11}\), which is positive by A3. Since \(b<0\), \(x\) and \(e\) have opposite signs. ∎

If \(b\) were positive, compression and tension would exchange roles. The average shift of the three orbitals moves all six states equally and drops out of every gap.

## Lemma 2: the three doublets

**Statement.** With energies measured from \(E_{XY}\), the doublets lie at

\[
E_{H}=\frac{\Delta}{3},\qquad
E_\pm=\frac12\left(-x-\frac{\Delta}{3}\pm R\right).
\]

**Proof.** The p orbitals carry an angular momentum \(\mathbf L\) of size one, in units of \(\hbar\). The total is \(\mathbf J=\mathbf L+\boldsymbol\sigma/2\), where \(\boldsymbol\sigma\) are the Pauli matrices. Squaring \(\mathbf J\) gives

\[
\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34 ,
\]

which is \(1\) for \(J=3/2\) and \(-2\) for \(J=1/2\). The coupling \((\Delta/3)\,\mathbf L\cdot\boldsymbol\sigma\) therefore separates these levels by \(\Delta\), as the definition of \(\Delta\) requires.

Define \(L_\pm=L_x\pm iL_y\) and \(\sigma_\pm=(\sigma_x\pm i\sigma_y)/2\). Then

\[
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .
\]

Let \(|1\rangle\) be the combination of \(X\) and \(Y\) with \(L_z=1\), and let \(|0\rangle\) be \(Z\). Strain and spin-orbit coupling both conserve \(J_z\), so each value of \(J_z\) can be treated separately.

For \(J_z=3/2\) there is one state, \(|1\uparrow\rangle\). The raising and lowering terms give zero on it, while \(L_z\sigma_z=1\). Its energy is \(\Delta/3\), the heavy-hole level.

For \(J_z=1/2\) there are two states, \(|1\downarrow\rangle\) and \(|0\uparrow\rangle\). On them \(L_z\sigma_z\) equals \(-1\) and \(0\). Since \(L_-|1\rangle=\sqrt2\,|0\rangle\), the coupling between them is \(\sqrt2\,\Delta/3\). The \(Z\) orbital lies at \(-x\), so the matrix is

\[
\begin{pmatrix}
-\Delta/3 & \sqrt2\,\Delta/3\\
\sqrt2\,\Delta/3 & -x
\end{pmatrix}.
\]

Its trace is \(-x-\Delta/3\) and its determinant is \(x\Delta/3-2\Delta^2/9\). The squared difference of the eigenvalues is the squared trace minus four times the determinant:

\[
\left(x+\frac{\Delta}{3}\right)^2-\frac{4x\Delta}{3}+\frac{8\Delta^2}{9}
=x^2-\frac{2x\Delta}{3}+\Delta^2=R^2 .
\]

This gives \(E_\pm\). Time reversal supplies partners with negative \(J_z\) at the same energies. ∎

## Lemma 3: which two doublets are on top

**Statement.** For \(x\neq0\) the top two doublets are \(E_H\) and \(E_+\). The first is higher in compression, the second in tension.

**Proof.** The signed distance from \(E_+\) up to \(E_H\) is

\[
E_H-E_+=\frac{\Delta}{3}+\frac{x}{2}+\frac{\Delta}{6}-\frac R2
=\frac12(x+\Delta-R)=D .
\]

To find its sign, compare squares:

\[
(x+\Delta)^2-R^2=\frac{8x\Delta}{3}.
\]

If \(x>0\), then \(x+\Delta\) is positive and exceeds \(R\), so \(D>0\). If \(x<0\), then \(R>|x+\Delta|\), so \(D<0\).

For the third doublet, evaluate the characteristic polynomial of the matrix at \(E=\Delta/3\). It equals the product of the distances to the two eigenvalues:

\[
D\,(E_H-E_-)=\frac{2\Delta}{3}\left(\frac{\Delta}{3}+x\right)-\frac{2\Delta^2}{9}
=\frac{2x\Delta}{3}.
\]

Since \(D\) has the sign of \(x\), \(E_H-E_-\) is positive for either sign of strain. Also \(E_+-E_-=R>0\), because

\[
R^2=\left(x-\frac{\Delta}{3}\right)^2+\frac{8\Delta^2}{9}.
\]

Thus \(E_-\) is the lowest of the three. ∎

## Proof of the theorem

Lemma 3 shows that the gap is \(|D|\). Its slope follows from \(dR/dx=(x-\Delta/3)/R\):

\[
\frac{dD}{dx}=w,\qquad
w=\frac12\left(1-\frac{x-\Delta/3}{R}\right).
\]

The last form of \(R^2\) shows that \(R>|x-\Delta/3|\), so \(0<w<1\). In compression \(D\) therefore rises with \(x\). In tension \(|D|=-D\) and \(|x|=-x\), so the slope of \(|D|\) against \(|x|\) is again \(w\), and the gap rises there too.

**Compression.** Put \(u=x-\Delta/3\). Then \(x+\Delta=u+4\Delta/3\), and

\[
D=\frac{2\Delta}{3}-\frac12(R-u).
\]

Since \(R^2-u^2=8\Delta^2/9\), we have \(R-u=(8\Delta^2/9)/(R+u)\). Hence

\[
D=\frac{2\Delta}{3}-\frac{4\Delta^2/9}{R+u}.
\]

The subtracted term is positive, so \(D<2\Delta/3\). For \(x\gg\Delta\), \(R+u\) approaches \(2x\), and

\[
D\simeq\frac{2\Delta}{3}-\frac{2\Delta^2}{9x}.
\]

**Tension.** Put \(y=|x|\) and \(v=y+\Delta/3\), so that \(R^2=v^2+8\Delta^2/9\). Then

\[
|D|=\frac12(R+y-\Delta)
=y-\frac{\Delta}{3}+\frac12(R-v)
=y-\frac{\Delta}{3}+\frac{4\Delta^2/9}{R+v}.
\]

The last term tends to zero as \(2\Delta^2/(9y)\), which gives the stated asymptote. For the lower bound, note that

\[
R^2-\left(\frac y3+\Delta\right)^2=\frac{8y^2}{9}\ge0 .
\]

Therefore \(R\ge y/3+\Delta\), and \(|D|\ge\frac12(4y/3)=2y/3\). This grows without limit. ∎

## Remarks on the physics

**Why one side saturates.** Strain enters the two-state matrix through \(-x\) on the \(Z\) orbital. To first order, a change \(dx\) moves \(E_+\) by \(-dx\) times the \(Z\) weight of its state. Since \(D=\Delta/3-E_+\), this weight is the slope \(w\). The gap responds to strain only as far as the \(E_+\) state contains \(Z\).

Under large compression \(w\to0\). The top four states are then made of \(X\) and \(Y\), and within them the raising and lowering terms, which lead to \(Z\), have no effect at leading order. What remains is \((\Delta/3)L_z\sigma_z\), with values \(\pm\Delta/3\) and separation \(2\Delta/3\). Under large tension \(w\to1\): the top doublet is \(Z\)-like, the next is \(XY\)-like, and strain drives them apart.

**Small strain.** At \(x=0\), \(R=\Delta\) and \(w=2/3\). Both signs of strain then give the gap \(2|x|/3=2|b(e-e_{zz})|\), the usual relation between \(b\) and the splitting of the \(J=3/2\) states. The asymmetry between compression and tension appears when \(|x|\) is no longer small beside \(\Delta\).

**How much compression is enough.** Let the gap be a fraction \(f\) of its limit, \(D=2f\Delta/3\). Put \(E_+=\Delta/3-D\) into the characteristic equation:

\[
\left(\frac{2\Delta}{3}-D\right)\left(\frac{\Delta}{3}-D+x\right)=\frac{2\Delta^2}{9}.
\]

The first factor is \(2\Delta(1-f)/3\). Division by it and by \(\Delta\) gives

\[
\frac{x}{\Delta}=\frac{2f}{3}-\frac13+\frac{1}{3(1-f)} .
\]

For \(f=0.9\) this is \(0.600-0.333+3.333=3.60\). For given \(b\) and elastic constants, the strain needed is proportional to \(\Delta\), so a smaller \(\Delta\) makes saturation easier to approach.

## Worked example: cubic GaN

Cubic GaN has a small \(\Delta\). Rough typical values are \(\Delta=17\) meV, \(b=-2.0\) eV, \(C_{11}=290\) GPa and \(C_{12}=155\) GPa. The digits kept below let the arithmetic be checked; inputs this rough do not fix the gaps of a real film so finely. Take 0.5% compression, as on a cubic AlGaN buffer of smaller lattice constant, and 0.5% tension, as on a cubic InGaN buffer of larger one.

In compression \(e_{zz}=+0.534\%\), and

\[
x=3(-2000)(-0.005000-0.005345)\ \text{meV}\simeq62.07\ \text{meV}=3.65\,\Delta .
\]

The two square roots are

\[
R_c=\sqrt{62.07^2-\tfrac23(62.07)(17)+17^2}=58.64\ \text{meV},
\]

\[
R_t=\sqrt{62.07^2+\tfrac23(62.07)(17)+17^2}=69.61\ \text{meV}.
\]

The gaps follow:

\[
D_c=\tfrac12(62.07+17-58.64)=10.2\ \text{meV},
\]

\[
|D_t|=\tfrac12(69.61+62.07-17)=57.3\ \text{meV}.
\]

The saturation value is \(2\Delta/3=11.3\) meV, and compression has reached 90% of it. The \(Z\) weight of the \(E_+\) state is 0.019 in compression and 0.987 in tension. Further strain therefore hardly changes the first gap, while nearly all of it goes into the second.

With the other parameters held fixed, the strain dependence is:

| \(\lvert e\rvert\) (%) | \(\lvert x\rvert\) (meV) | Compression gap (meV) | Tension gap (meV) |
|---:|---:|---:|---:|
| 0.1 | 12.4 | 6.0 | 9.8 |
| 0.2 | 24.8 | 8.4 | 21.1 |
| 0.5 | 62.1 | 10.2 | 57.3 |
| 1.0 | 124.1 | 10.8 | 119.0 |
| 2.0 | 248.3 | 11.1 | 242.9 |

Doubling the strain from 1% to 2% adds about 0.3 meV in compression and 124 meV in tension.

## A film of finite thickness

**Proposition.** Let hard walls confine the film to thickness \(L\), with no in-plane wavevector and no terms linear in wavevector. For states with one half-wave across the film (\(n=1\)), the formula for \(D\) holds with

\[
x\to x+\frac{3\gamma_2\hbar^2\pi^2}{m_0L^2}.
\]

**Proof.** Here \(m_0\) is the free-electron mass and \(\gamma_1,\gamma_2\) are the Luttinger parameters. For wavevector \(k\) along \(z\), the \(XY\) orbitals shift by \(-(\gamma_1-2\gamma_2)\hbar^2k^2/2m_0\) and \(Z\) by \(-(\gamma_1+4\gamma_2)\hbar^2k^2/2m_0\). The difference adds \(3\gamma_2\hbar^2k^2/m_0\) to \(x\). The function \(\sin(\pi z/L)\) satisfies the wall conditions for every orbital, and \(k^2\) acts on it as the number \(\pi^2/L^2\). The matrix of Lemma 2 therefore keeps its form. ∎

For \(L=15\) nm, \(\gamma_1=2.7\) and \(\gamma_2=0.75\), the addition is 7.5 meV. At 0.5% strain the \(n=1\) gap changes from 10.2 to 10.3 meV in compression and from 57.3 to 49.9 meV in tension. Confinement supports compression and opposes tension. The tension value illustrates the formula for hard walls and does not predict the levels of a film on InGaN: the valence edge of such a buffer can lie above the \(X,Y\)-like edge of the stretched GaN, and those holes are then not confined to the film.

The theorem compares states with the same \(n\), which need not be the two highest levels of the film. For hard walls, the second heavy-hole level lies \(3(\gamma_1-2\gamma_2)\hbar^2\pi^2/(2m_0L^2)=6.0\) meV below the first. In compression it falls inside the 10.3 meV gap. Both this level and the \(n=1\) level of \(E_+\) are then mainly \(X,Y\)-like, so orbital character does not tell them apart. In tension the \(n=2\) level of \(E_+\) lies 28 meV below its \(n=1\) level, inside the 49.9 meV gap. A measurement must identify \(n\) and \(|J_z|\) for each level, not only their order.

## The model beside a real film

The saturation value depends on a single input, \(\Delta\), so any error in \(\Delta\) passes straight into it. At 0.5% compression, with the other inputs fixed, \(\Delta=14\) meV gives a gap of 8.6 meV and \(\Delta=20\) meV gives 11.8 meV. Spin-orbit coupling may itself change with strain. If its relative change were five times the strain, an assumed allowance and not a calculated coefficient, the limit would move by about 0.3 meV at 0.5% strain. The shift grows in proportion to strain: from 1% to 2% the compression gap would then rise by 0.8 meV or fall by 0.3 meV, according to the sign of the change, instead of rising by 0.3 meV. A flat plateau needs a \(\Delta\) that does not depend on strain. At 300 K the thermal energy is 25.9 meV, so holes in thermal equilibrium occupy both upper bands in the compressed film. Optical lines need further care. A hydrogen-like exciton with electron mass \(0.19m_0\), hole mass \(0.80m_0\) and relative permittivity 9.7 has a binding energy of 22 meV, larger than the compression gap. That hole mass suits motion along the growth axis. In the plane, the top band of the compressed film is lighter near the zone centre, with mass \(m_0/(\gamma_1+\gamma_2)=0.29m_0\). A one-band variational estimate with both masses gives about 18 meV, still larger than the gap. Mixing with the next band makes the hole heavier in the plane away from the zone centre, which strengthens the binding further. The spacing of exciton lines therefore need not equal \(D\).

The film must also stay coherent with its buffer. An isotropic estimate balances the pull of the misfit stress on a 60-degree dislocation against the dislocation's line energy. With Burgers vector length \(b_d=a/\sqrt2\), \(a=0.45\) nm and Poisson ratio \(\nu=C_{12}/(C_{11}+C_{12})\), the balance is

\[
\frac{2(1+\nu)}{1-\nu}|e|\,\frac{b_dh}{2}
=\frac{b_d^2(1-\nu/4)}{4\pi(1-\nu)}
\left(\ln\frac{h}{b_d}+1\right),
\]

after division by the shear modulus. Numerical root finding gives \(h=17\) nm at 0.5% strain, above the chosen 15 nm. The shear modulus cancels only in an isotropic crystal, and cubic GaN is not isotropic. With \(C_{44}\approx155\) GPa, the cubic stress and an averaged shear modulus in the line energy give about 26–30 nm at 0.5% strain and 11–13 nm at 1%, the two ends being the Reuss and Voigt averages with their own Poisson ratios; the full anisotropic line energy gives 28 nm and 12 nm. For a perfect 60-degree dislocation the isotropic value is therefore a cautious one. It is not a safe bound, because a partial dislocation of Burgers vector \(a/\sqrt6\) trailing a stacking fault can relieve strain sooner. With zero fault energy, the same balance at 0.5% strain gives 9 nm (isotropic) or 15 nm (anisotropic) for the 90-degree partial that leads in tension, and 15 nm or 25 nm for the 30-degree partial that leads in compression. Cubic GaN is metastable against wurtzite, so its fault energy may be small or negative. A negative fault energy lowers these values further, while a positive one raises them. Coherence of a 15 nm film is thus not assured, least of all in tension. Larger strain lowers this thickness, so the 1% and 2% rows of the table would require thinner films, with stronger confinement, or films held in a metastable state. The unbounded growth in tension is thus a property of the linear bulk model, and relaxation ends it in practice.
